\section*{Why a wrapped gate shortens lateral potential decay in a thin channel}

\section{Definitions and conventions}

A semiconductor channel runs along $z$ from a source end at $z=0$ to a drain end at $z=L$. Two shapes are compared: a cylinder of diameter $D=2R$ with the gate all round it, and a wide film of thickness $t$ with gates on its two faces. The comparison is made at equal width, $D=t$.

Let $\Phi$ be the electrostatic potential and $\Phi_0(x,y)$ the potential in a very long channel at the same gate bias. The quantity of interest is the disturbance caused by the ends,
\begin{equation}
u=\Phi-\Phi_0 .
\end{equation}
The channel is in subthreshold, so its mobile charge is neglected. Any fixed charge that does not vary with $z$ appears equally in the equations for $\Phi$ and $\Phi_0$ and cancels. With uniform permittivity,
\begin{equation}
\nabla^2u=0,\qquad u=0\ \text{on the gate}.
\end{equation}
At first the gate touches the semiconductor: this is the zero-oxide limit. The ends are idealised: they hold $u=u_s$ and $u=u_d$ uniformly over the cross-section, both positive. Metallic contacts do this when there is no fixed charge, since $\Phi_0$ is then uniform. Positive $u$ lowers the electron barrier.

\section{Transverse bending sets the axial decay}

Try $u=f(x,y)e^{-kz}$. Since $\partial_z^2u=k^2u$, Laplace's equation becomes
\begin{equation}
-(\partial_x^2+\partial_y^2)f=k^2f .
\label{eq:mode}
\end{equation}
Multiply by $f$ and integrate over the cross-section. Integration by parts leaves no boundary term, because $f=0$ on the gate:
\begin{equation}
k^2=\frac{\int(f_x^2+f_y^2)\,dA}{\int f^2\,dA}.
\label{eq:bend}
\end{equation}
The more steeply the gate forces $f$ to vary across the channel, the faster $u$ decays along it. The decay length is $\lambda=1/k$, and the smallest $k$ governs the tail.

\textit{Film.} Here $f$ depends on $y$ alone and vanishes at $y=\pm t/2$. The lowest solution is $\cos(\pi y/t)$, so $k=\pi/t$ and $\lambda=t/\pi$.

\textit{Cylinder.} For a mode without angular dependence, Eq.~\eqref{eq:mode} reads $f''+f'/r+k^2f=0$. Its solutions are $J_0(kr)$ and $Y_0(kr)$; the second diverges on the axis and is dropped. The condition $J_0(kR)=0$ gives $kR=j_{01}=2.405$ and
\begin{equation}
\lambda=\frac{R}{j_{01}}=\frac{D}{4.81}.
\end{equation}
This $f$ has no sign change inside the disc, which identifies it as the lowest mode. A disturbance varying as $\cos\theta$ follows $J_1(kr)$ and decays over $R/j_{11}=D/7.66$. The ratio of cylinder to film decay lengths is $\pi/4.81=0.653$.

\section{First contribution: the second direction}

The inequality $4.81>\pi$ states the result without explaining it. The explanation lies in the two terms of Eq.~\eqref{eq:bend}.

Take a chord of the disc parallel to $y$, of length $\ell$. On it $f$ vanishes at both ends, so with $s$ measured from one end $f=\sum_n b_n\sin(n\pi s/\ell)$, and
\begin{equation}
\int_0^\ell f_s^2\,ds=\frac{\ell}{2}\sum_n\Big(\frac{n\pi}{\ell}\Big)^2b_n^2
\ \ge\ \Big(\frac{\pi}{\ell}\Big)^2\int_0^\ell f^2\,ds .
\label{eq:chord}
\end{equation}
Every chord has $\ell\le D$, so $\pi/\ell$ may be replaced by $\pi/D$. Integrating over all chords gives $\int f_y^2\,dA>(\pi/D)^2\int f^2\,dA$, strictly, because all chords but one are shorter than $D$. Chords along $x$ give the same bound for $f_x$. Adding the two,
\begin{equation}
k^2>\frac{2\pi^2}{D^2},\qquad \lambda<\frac{D}{\sqrt2\,\pi}<\frac{D}{\pi}.
\end{equation}
The film has the $y$ term alone. The wrapped gate adds an $x$ term at least as large as the film's whole $k^2$.

A square wire of side $t$, gated on four sides, isolates this contribution. Its mode $\cos(\pi x/t)\cos(\pi y/t)$ gives $k^2t^2=2\pi^2=19.74$. If the two sidewalls are left ungated with no field crossing them (exact when the two gates extend past the sidewalls with dielectric filling the gap, an idealisation otherwise), $f$ no longer has to vary along $x$, and a mesh solution returns $k^2t^2=9.869$, the film value.

\section{Second contribution: shorter chords}

For the disc $k^2D^2=4j_{01}^2=23.13$, larger than the square's value by a factor 1.17. By symmetry each direction supplies half, 11.57, against $\pi^2=9.87$ for chords that all have length $D$. A staircase mesh of the disc gives 22.96 in total and 11.48 from $y$, both within 1\% of the formula.

For a width of 10 nm the contributions weigh as follows:
\begin{align}
\text{film:}\quad &\lambda=10/\sqrt{9.87}=3.18\ \text{nm},\\
\text{square, second direction added:}\quad &\lambda=10/\sqrt{19.74}=2.25\ \text{nm},\\
\text{cylinder, chords shortened:}\quad &\lambda=10/\sqrt{23.13}=2.08\ \text{nm}.
\end{align}
Most of the gain comes from the second direction.

Wrapping alone is therefore not enough; the channel must also be narrow both ways. A rectangle of thickness $t$ and width $w$, gated all round, has $k^2=\pi^2/t^2+\pi^2/w^2$. For $w=3t$ its decay length is $1/\sqrt{1+1/9}=0.95$ of the film's.

\section{A contribution of opposite sign: the amplitude}

The ends also determine how strongly the slowest mode is excited. Modes with different $k$ are orthogonal over the cross-section, so a unit end potential excites the amplitude $A=\int f\,dA/\int f^2\,dA$, with $f=1$ on the axis. For the film,
\begin{equation}
A=\frac2t\int_{-t/2}^{t/2}\cos\frac{\pi y}{t}\,dy=\frac4\pi=1.273 .
\end{equation}
For the cylinder, $(rf')'=-k^2rf$ integrates to
\begin{equation}
\int_0^R fr\,dr=-\frac{Rf'(R)}{k^2}=\frac{R^2J_1(j_{01})}{j_{01}},
\end{equation}
since $f'(R)=-kJ_1(j_{01})$. Multiplying the same equation by $2rf'$ gives $[(rf')^2]'=-k^2r^2(f^2)'$. Integrating by parts with $f(R)=0$,
\begin{equation}
R^2f'(R)^2=2k^2\int_0^R f^2r\,dr
\ \Rightarrow\ \int_0^R f^2r\,dr=\frac{R^2J_1^2(j_{01})}{2}.
\end{equation}
Hence $A=2/[j_{01}J_1(j_{01})]=1.602$, larger than for the film.

This does not reverse the ordering at any point. Place the cylinder inside a film with $t=D$ and the same end potentials. On the cylinder's surface the film potential is non-negative and the cylinder potential is zero; on the ends they agree. Their difference satisfies Laplace's equation with non-negative boundary values, so by the maximum principle $u_{\rm film}\ge u_{\rm cyl}$ throughout the cylinder.

\section{What the barrier feels}

Several decay lengths from both ends, the axis potential is
\begin{equation}
u\simeq A\left[u_se^{-kz}+u_de^{-k(L-z)}\right].
\end{equation}
It is smallest, and the electron barrier highest, where its derivative vanishes, that is where the two terms are equal:
\begin{equation}
z_*=\frac L2-\frac{1}{2k}\ln\frac{u_d}{u_s}.
\end{equation}
Each term then equals the geometric mean of the two, so
\begin{equation}
u_{\min}=2A\sqrt{u_su_d}\;e^{-kL/2}.
\label{eq:min}
\end{equation}
This is the barrier lowering on the axis, relative to a long channel. A confined electron feels the average of $u$ over its own density, which for hard walls is smaller by about 28\% in the bare cylinder and 15\% in the bare film. The values below are those on the axis.

Take $L=25$ nm, $u_s=0.40$ V and a drain bias of 0.50 V, so $u_d=0.90$ V and $\sqrt{u_su_d}=0.60$ V:
\begin{align}
\text{cylinder:}\quad &2(1.602)(0.60\ \text{V})\,e^{-25/(2\times2.079)}=4.7\ \text{mV},\\
\text{film:}\quad &2(1.273)(0.60\ \text{V})\,e^{-25/(2\times3.183)}=30\ \text{mV}.
\end{align}
Direct solution of Laplace's equation gives 4.71 and 30.09 mV. The exponential favours the cylinder by a factor 8.0, and the amplitude gives back a factor 0.79, leaving 6.4. For the square, whose axial amplitude is $(4/\pi)^2=1.62$, Eq.~\eqref{eq:min} gives 7.5 mV, so the second direction again does most of the work.

\section{The oxide contribution}

Let an oxide of thickness $t_{\rm ox}$ and permittivity $\varepsilon_{\rm ox}$ separate the gate from a semiconductor of permittivity $\varepsilon_s$. The factor $e^{-kz}$ must be common to both materials. In the film, $f=\cos ky$ inside and $f=B\sin k(t/2+t_{\rm ox}-y)$ in the upper oxide. Continuity of $f$ and of $\varepsilon f'$ at $y=t/2$ requires
\begin{align}
\cos(kt/2)&=B\sin(kt_{\rm ox}),\\
\varepsilon_s\sin(kt/2)&=\varepsilon_{\rm ox}B\cos(kt_{\rm ox}).
\end{align}
Dividing the second by the first gives
\begin{equation}
\tan(kt/2)\tan(kt_{\rm ox})=\varepsilon_{\rm ox}/\varepsilon_s .
\end{equation}
For the cylinder put $b=R+t_{\rm ox}$. The oxide solution that vanishes at $b$ is proportional to $J_0(kr)Y_0(kb)-Y_0(kr)J_0(kb)$. With $J_0'=-J_1$ and $Y_0'=-Y_1$, the same two conditions give
\begin{equation}
\varepsilon_s\frac{J_1(kR)}{J_0(kR)}=\varepsilon_{\rm ox}
\frac{J_1(kR)Y_0(kb)-Y_1(kR)J_0(kb)}{J_0(kR)Y_0(kb)-Y_0(kR)J_0(kb)} .
\end{equation}

A thin oxide has a simple reading. The potential falls across it almost linearly, so $\varepsilon_s\partial_nf=-\varepsilon_{\rm ox}f/t_{\rm ox}$ at the surface. Extrapolated from inside, $f$ reaches zero a distance $\delta=(\varepsilon_s/\varepsilon_{\rm ox})t_{\rm ox}$ beyond it. To first order both $D$ and $t$ grow by $2\delta$, and at $D=t$ their ratio of decay lengths is unchanged.

With $\varepsilon_s=12.5$, $\varepsilon_{\rm ox}=9$ (relative values) and $t_{\rm ox}=2$ nm, $2\delta=5.56$ nm. The estimates are $15.56/4.81=3.23$ nm and $15.56/\pi=4.95$ nm. The full conditions give 3.18 and 4.87 nm, about 2\% less, with ratio 0.653. The close agreement owes much to $\varepsilon_{\rm ox}$ being near $\varepsilon_s$: for 2 nm of SiO$_2$ ($\varepsilon_{\rm ox}=3.9$) the estimates are about 12\% too large, although the ratio is still 0.65. With these particular values the cylinder's decay length happens to match that of the bare film. For the barrier lowering, the potential on the end faces of the oxide must also be given. It is taken to fall from the semiconductor's end value to zero at the gate, linearly in the film and logarithmically in $r$ in the cylinder. The lowering becomes 32 mV for the cylinder and 109 mV for the film; halving the mesh moves the cylinder value by 0.005 mV.

At equal $u_s$, the 76 mV difference on the axis would change the thermal leakage per state by $e^{76/25.9}\approx19$ at 300 K and by about 9 at 400 K. Averaging the potential over the electron's density lowers the first factor to about 17.

\section{The real case and the neglected terms}

These numbers lie in the regime of small III--V nanowire transistors. The semiconductor permittivity, the mass $0.08\,m_e$ and the gap 1.34 eV are model inputs, roughly those of InP. Real devices break the zero-oxide assumption, which here moves the cylinder's decay length from 2.1 to 3.2 nm. Doped contacts also break the assumption of pinned ends. At $3\times10^{19}$ cm$^{-3}$ a one-dimensional estimate puts 0.35 V of the 0.90 V in a depleted drain layer 4 nm deep. Since $u_{\min}\propto\sqrt{u_d}$, that alone would reduce the lowering by about 22\%. The layer is taken as abrupt and fully depleted; a graded (Thomas--Fermi) electron density raises the drop to a little over 0.4 V and the reduction to 26--29\%. This estimate keeps the 0.40 and 0.90 V of the pinned ends. A contact doped so heavily is degenerate, with its Fermi level roughly 0.4 eV above the lowest subband. For the same barrier height this raises both $u_s$ and $u_d$, which works against the reduction. The net change depends on how far both contacts deplete and is not computed here.

\textit{Confinement.} For hard walls at the semiconductor surface, the zero-oxide $k$ enters the electron's ground-state energy $\hbar^2k^2/2m$: 0.11 eV in the cylinder and 0.05 eV in the film. Nonparabolicity lowers the first to 0.10 eV. The leakage comparison takes the lowest subband edge at the source end to lie at the source Fermi level in both shapes. Equal $u_s$ then requires gate work functions chosen to compensate for the difference in confinement energy.

\textit{Tunnelling.} With the oxide, a WKB estimate for the cylinder gives a tunnelling current 0.55 of the thermal one, despite the 25 nm length. The reason is the rounded barrier top. There $u''=k^2u$, so the barrier falls as $ax^2$ with $a=e\,k^2u_{\min}/2$, where $e$ is the elementary charge. At depth $\eta$ below the top the WKB exponent is
\begin{equation}
2\int\sqrt{\frac{2m(\eta-ax^2)}{\hbar^2}}\,dx=\frac{\pi\eta}{\sqrt{a\hbar^2/2m}}=c\,\frac{\eta}{k_BT},
\end{equation}
with $c\approx2.94$ at 300 K. Weighting by $e^{\eta/k_BT}$ gives a ratio $1/(c-1)\approx0.52$, close to the full estimate. WKB is poor so near the top. The parabolic-barrier transmission $1/(1+e^{c\eta/k_BT})$ multiplies the thermal current by $(\pi/c)/\sin(\pi/c)\approx1.2$, so the correction is probably nearer 20\%.

\textit{Charge and fields.} Mobile charge adds a screening term to $k^2$, of relative size $6\times10^{-7}$ at the barrier top in the off state. At zero barrier a Boltzmann estimate gives 0.95. Fermi statistics reduce this to about 0.4, which still shortens the decay length by roughly 15\%, so the Laplace lengths are only approximate near turn-on. If the gate reaches the drain, the oxide field there is 5.3 MV/cm, of the order at which insulators break down. The axial field in the semiconductor near the drain reaches almost 2 MV/cm, several times the bulk avalanche field of InP; an electron crossing it gains less than the gap energy at this bias, but hot-carrier effects lie outside the model. The valence edge in mid-channel lies about 0.58 eV below the drain Fermi level (0.55 eV in a long channel, plus the barrier lowering), so the bands do not overlap for interband tunnelling at this bias.

\section*{Numbers as computed}
\begin{verbatim}
diameter = film thickness: 10 nm
channel length: 25 nm
oxide thickness in second case: 2 nm
relative permittivity, InP (rough): 12.5
relative permittivity, oxide (rough): 9
electron mass, InP (rough): 0.08 m_e
band gap, InP (rough): 1.34 eV
source-end us: 0.4 V
drain-end ud: 0.9 V
low drain bias for sensitivity: 0.05 V
first zero of J0, j01: 2.40483
2*j01: 4.80965
first positive zero of J1, j11: 3.83171
wire/film decay ratio, no oxide: 0.6532
D/t for equal decay, no oxide: 1.531
k^2 t^2, film: 9.87
k^2 t^2, square with open sides, mesh: 9.869
k^2 t^2, square gated all round, mesh: 19.74
k^2 D^2, disc, formula: 23.13
k^2 D^2, disc, staircase mesh: 22.96
y-bending share of disc k^2 D^2, mesh: 11.48
disc k^2 / square k^2, formula: 1.172
axis amplitude A, wire: 1.602
axis amplitude A, film: 1.273
decay length, wire, oxide 0 nm: 2.079 nm
barrier lowering, wire, oxide 0 nm: 4.71 mV
drain sensitivity, wire, oxide 0 nm: 3.065 mV/V
decay length, film, oxide 0 nm: 3.183 nm
barrier lowering, film, oxide 0 nm: 30.09 mV
drain sensitivity, film, oxide 0 nm: 19.58 mV/V
decay length, wire, oxide 2 nm: 3.179 nm
barrier lowering, wire, oxide 2 nm: 32.49 mV
drain sensitivity, wire, oxide 2 nm: 21.13 mV/V
decay length, film, oxide 2 nm: 4.869 nm
barrier lowering, film, oxide 2 nm: 108.7 mV
drain sensitivity, film, oxide 2 nm: 70.36 mV/V
wire/film decay ratio, with oxide: 0.6528
mesh-halving shift, wire with oxide: -0.0052 mV
wire lowering if metal covers oxide end: 34.73 mV
confinement energy, wire (hard wall): 0.11 eV
same with nonparabolic band: 0.103 eV
confinement energy, film (hard wall): 0.047 eV
wire barrier top above source Fermi level: 0.368 eV
mobile-charge term / k^2, off: 6.3e-07
mobile-charge term / k^2, zero barrier: 0.95
tunnel/thermal current, WKB, 300 K: 0.55
oxide field at drain end: 5.35 MV/cm
hole barrier at drain: 0.55 eV
alternative contact doping: 3e+19 cm^-3
drain depletion width for that doping: 4 nm
potential dropped in that drain: 0.35 V
film/wire leakage factor, oxide, 300 K: 19.1
film/wire leakage factor, oxide, 400 K: 9.13
\end{verbatim}
